**Barrier of a spherical-cap nucleus compared with a free sphere**

The program tests $W=f(a)W_0$ with $f=(2+\cos a)(1-\cos a)^2/4$ and $W_0=16\pi\gamma^3/(3g^2)$. Here $a$ is the equilibrium contact angle, $\gamma$ the free-surface energy and $g$ the driving force per volume. It asserts the cap geometry by quadrature, the saddle point by symbolic algebra, and the barrier by a numerical minimum over contact angle followed by a maximum over volume. A separate minimization of a free axisymmetric profile, which assumes neither a sphere nor an angle, recovers the factor and the contact angle at 60 and 120 degrees. The program also asserts that the best cylinder and the best square box have higher barriers than the cap at 60 degrees, and it tests the inequalities of the volume-map argument for one box. For rough values of liquid gallium on GaAs, with a chosen driving force of 0.20 eV per atom, the output shows a barrier of 2.23 eV for the cap and 14.27 eV for the sphere. Trial values of line tension and curvature dependence shift the cap barrier by +0.29 and −0.49 eV, and a change of 5 degrees in the angle shifts it by about 0.6 eV.

## Verification by program

```python
# RESULT UNDER TEST
# A spherical-cap nucleus on a flat rigid substrate has the barrier
#   W_cap = f(a) * W_sphere,  f(a) = (2 + cos a) (1 - cos a)^2 / 4,
#   W_sphere = 16 pi gamma^3 / (3 g^2),  g = dmu / omega.
# a: equilibrium contact angle measured through the nucleus
# gamma: free-surface energy (eV/nm^2); dmu: driving force per atom (eV)
# omega: atomic volume (nm^3); g: driving force per volume (eV/nm^3)
# Substrate energies enter as (bare - covered) = gamma cos a.
# A cap is described by h (height) and x (squared base radius).
import numpy as np
import sympy as sp
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq

gamma, omega, dmu, temperature = 4.4, 0.020, 0.20, 500.0
angle = np.radians(60.0)
g = dmu / omega
kT = const.k * temperature / const.e
nodes, weights = legendre.leggauss(40)


def factor(a):
    return (2 + np.cos(a)) * (1 - np.cos(a))**2 / 4


def cap_geometry(theta):
    """Volume, free area and base area of a unit-sphere cap by quadrature."""
    p = theta * (nodes + 1) / 2
    w = theta * weights / 2
    volume = np.pi * np.sum(w * np.sin(p)**3)
    area = 2 * np.pi * np.sum(w * np.sin(p))
    return volume, area, np.pi * np.sin(theta)**2


# --- Cap geometry: volume and net surface energy share one factor
for degrees in (20, 60, 90, 135, 180):
    a = np.radians(degrees)
    volume, area, base = cap_geometry(a)
    assert abs(volume / (4 * np.pi / 3) - factor(a)) < 1e-11
    assert abs((area - np.cos(a) * base) / (4 * np.pi) - factor(a)) < 1e-11
    height, base_sq = 1 - np.cos(a), np.sin(a)**2
    assert abs(volume - np.pi * height * (3 * base_sq + height**2) / 6) < 1e-11
    assert abs(area - np.pi * (base_sq + height**2)) < 1e-11
step = 1e-4
slope = (cap_geometry(angle + step)[0] - cap_geometry(angle - step)[0])
slope /= 2 * step * 4 * np.pi / 3
assert abs(slope - 0.75 * np.sin(angle)**3) < 1e-7

# --- Symbolic saddle in height and squared base radius
x, h, G0, g0, c0 = sp.symbols('x h gamma g c', positive=True)
work = (G0 * sp.pi * (x + h**2) - G0 * c0 * sp.pi * x
        - g0 * sp.pi * h * (3 * x + h**2) / 6)
h_star = sp.solve(sp.diff(work, x), h)[0]
x_star = sp.solve(sp.diff(work, h).subs(h, h_star), x)[0]
saddle = {x: x_star, h: h_star}
radius_sym = ((x + h**2) / (2 * h)).subs(saddle)
assert sp.simplify(radius_sym - 2 * G0 / g0) == 0
assert sp.simplify(1 - h_star / radius_sym - c0) == 0
ratio = work.subs(saddle) / (16 * sp.pi * G0**3 / (3 * g0**2))
assert sp.simplify(ratio - (2 + c0) * (1 - c0)**2 / 4) == 0
determinant = sp.hessian(work, (x, h)).det()
assert sp.simplify(determinant + sp.pi**2 * g0**2 / 4) == 0

# --- Numerical pass: lowest cap at each volume, then maximum over volume
sphere = minimize_scalar(
    lambda r: -(4 * np.pi * r**2 * gamma - g * 4 * np.pi * r**3 / 3),
    bounds=(0.01, 1.3), method='bounded', options={'xatol': 1e-9})
W_sphere = -sphere.fun
assert abs(W_sphere / (16 * np.pi * gamma**3 / (3 * g**2)) - 1) < 1e-9


def lowest_cap(volume, a):
    def surface_energy(theta):
        v, area, base = cap_geometry(theta)
        return gamma * (area - np.cos(a) * base) * (volume / v)**(2 / 3)
    return minimize_scalar(surface_energy, bounds=(0.05, np.pi),
                           method='bounded', options={'xatol': 1e-8})


def numerical_pass(a):
    top = minimize_scalar(lambda v: g * v - lowest_cap(v, a).fun,
                          bounds=(1e-3, 10.0), method='bounded',
                          options={'xatol': 1e-8})
    return -top.fun, top.x, lowest_cap(top.x, a).x


table = []
for degrees in (30, 60, 90, 120, 150):
    a = np.radians(degrees)
    barrier, volume, found_angle = numerical_pass(a)
    assert abs(barrier / W_sphere - factor(a)) < 1e-7
    assert abs(found_angle - a) < 1e-3
    table.append((degrees, factor(a), barrier))
    if degrees == 60:
        W_cap, V_cap = barrier, volume

# --- Free axisymmetric profile: neither sphere nor angle is assumed
u = (nodes + 1) / 2          # cosine of polar angle about the base centre
wu = weights / 2


def profile_barrier(coefs, a):
    """Log of barrier in units gamma^3/g^2, maximized over overall scale."""
    series = np.concatenate(([0.0], coefs))
    R = np.exp(legendre.legval(2 * u - 1, series))
    dR = -np.sqrt(1 - u**2) * R * 2 * legendre.legval(
        2 * u - 1, legendre.legder(series))
    volume = 2 * np.pi / 3 * np.sum(wu * R**3)
    area = 2 * np.pi * np.sum(wu * R * np.sqrt(R**2 + dR**2))
    rim = np.exp(legendre.legval(-1.0, series))
    energy = area - np.cos(a) * np.pi * rim**2
    return np.log(4 * energy**3 / (27 * volume**2))


free_results = []
for degrees in (60, 120):
    a = np.radians(degrees)
    best = minimize(profile_barrier, np.zeros(9), args=(a,), method='BFGS',
                    jac='3-point', options={'gtol': 1e-8, 'maxiter': 500})
    free_factor = np.exp(best.fun) / (16 * np.pi / 3)
    series = np.concatenate(([0.0], best.x))
    q = -2 * legendre.legval(-1.0, legendre.legder(series))
    free_angle = np.degrees(np.arccos(q / np.sqrt(1 + q * q)))
    assert abs(free_factor / factor(a) - 1) < 1e-6
    assert abs(free_angle - degrees) < 0.2
    free_results.append((degrees, free_factor, free_angle))

# --- Rival shapes, each with its best height and its own top over size
c = np.cos(angle)


def rival_barrier(base_area, perimeter):
    def barrier(height):
        energy = base_area * (1 - c) + perimeter * height
        return 4 * energy**3 / (27 * (base_area * height)**2)
    best_height = minimize_scalar(barrier, bounds=(0.01, 5), method='bounded')
    return best_height.fun * gamma**3 / g**2


W_cylinder = rival_barrier(np.pi, 2 * np.pi)
W_box = rival_barrier(1.0, 4.0)
assert W_cap < W_cylinder < W_box

# --- Triangular map from the unit box onto the unit-sphere cap
s = np.sin(angle)
phi = np.pi / 2 * nodes
X, half_width = s * np.sin(phi), s * np.cos(phi)
dX = np.pi / 2 * weights * half_width
Y = half_width[:, None] * nodes[None, :]
dY = half_width[:, None] * weights[None, :]
top_height = np.sqrt(1 - X[:, None]**2 - Y**2) - c
slice_area = np.sum(dY * top_height, axis=1)
map_volume = np.sum(dX * slice_area)
assert abs(map_volume - 4 * np.pi / 3 * factor(angle)) < 1e-9
diag_sum = (map_volume / slice_area[:, None]
            + slice_area[:, None] / top_height + top_height)
box_measure = dX[:, None] * dY * top_height / map_volume
assert abs(np.sum(box_measure) - 1) < 1e-9
divergence = np.sum(box_measure * diag_sum)
lower_bound = 3 * map_volume**(1 / 3)
box_energy = (1 - c) + 4
assert lower_bound < divergence < box_energy

# --- Critical nucleus of the example
r_star = sphere.x
height_star = r_star * (1 - c)
base_star = r_star * s
n_cap = V_cap / omega
n_sphere = 4 * np.pi * r_star**3 / 3 / omega
assert abs(n_cap * dmu / 2 / W_cap - 1) < 1e-4
sites = omega**(-2 / 3) * 1e14
attempt = 1e13
rate_scale = sites * attempt * np.exp(-W_cap / kT)

# --- Neglected effects, from the saddle of the extended work
numbers = {G0: gamma, g0: g, c0: c}


def extended_barrier(extra):
    total = work.subs(numbers) + extra
    point = sp.nsolve([sp.diff(total, x), sp.diff(total, h)], (x, h),
                      (base_star**2, height_star))
    return float(total.subs({x: point[0], h: point[1]}))


line_tension, curvature_length = 0.06, 0.02
shift_line = extended_barrier(line_tension * 2 * sp.pi * sp.sqrt(x)) - W_cap
first_order = 2 * np.pi * base_star * line_tension
assert abs(shift_line / first_order - 1) < 0.05
curvature_term = (-2 * curvature_length * gamma * 2 * h / (x + h**2)
                  * sp.pi * (x + h**2))
shift_curvature = extended_barrier(curvature_term) - W_cap
assert abs(shift_curvature
           + 4 * np.pi * gamma * curvature_length * height_star) < 1e-6
bulk_modulus, young_modulus = 300.0, 500.0
pressure = brentq(lambda P: omega * bulk_modulus
                  * (1 - np.exp(-P / bulk_modulus)) - dmu, 0.1 * g, 3 * g)
shift_compression = W_cap * ((g / pressure)**2 - 1)
W_low = numerical_pass(np.radians(55))[0]
W_high = numerical_pass(np.radians(65))[0]

# --- Output
print("INPUTS (rough, liquid Ga on GaAs; driving force chosen)")
print(f"surface energy gamma = {gamma:.1f} eV/nm^2")
print(f"atomic volume = {omega:.3f} nm^3")
print(f"driving force per atom = {dmu:.2f} eV")
print(f"contact angle = {np.degrees(angle):.0f} deg")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"driving force per volume g = {g:.2f} eV/nm^3")
print(f"supersaturation exp(dmu/kT) = {np.exp(dmu / kT):.0f}")
print("ANGLE TABLE: angle (deg), factor f, numerical barrier (eV)")
for degrees, f_value, barrier in table:
    print(f"  {degrees:4d}  {f_value:.5f}  {barrier:.4f}")
print("FREE PROFILE: set angle (deg), found factor, found angle (deg)")
for degrees, f_value, found in free_results:
    print(f"  {degrees:4d}  {f_value:.6f}  {found:.2f}")
print("CRITICAL NUCLEUS")
print(f"sphere radius r* = {r_star:.3f} nm")
print(f"cap height = {height_star:.3f} nm")
print(f"cap base radius = {base_star:.3f} nm")
print(f"atomic size omega^(1/3) = {omega**(1 / 3):.3f} nm")
print(f"atoms in critical sphere = {n_sphere:.1f}")
print(f"atoms in critical cap = {n_cap:.1f}")
print(f"homogeneous barrier = {W_sphere:.3f} eV = {W_sphere / kT:.1f} kT")
print(f"cap barrier = {W_cap:.3f} eV = {W_cap / kT:.1f} kT")
print(f"log10 Boltzmann factor, sphere = {-W_sphere / kT / np.log(10):.1f}")
print(f"log10 Boltzmann factor, cap = {-W_cap / kT / np.log(10):.1f}")
print(f"assumed site density = {sites:.2e} per cm^2")
print(f"assumed attempt rate = {attempt:.0e} per s")
print(f"rough nucleation rate scale = {rate_scale:.0e} per cm^2 s")
print("RIVAL SHAPES at 60 deg")
print(f"best cylinder barrier = {W_cylinder:.3f} eV")
print(f"best square box barrier = {W_box:.3f} eV")
print("MAP TEST, unit box to cap (dimensionless)")
print(f"lower bound = {lower_bound:.3f}, divergence = {divergence:.3f}")
print(f"box surface energy / gamma = {box_energy:.3f}")
print("NEGLECTED EFFECTS (trial sizes, rough)")
print(f"line tension {line_tension:.2f} eV/nm: shift {shift_line:+.3f} eV")
print(f"curvature length {curvature_length:.2f} nm: "
      f"shift {shift_curvature:+.3f} eV")
print(f"bulk modulus {bulk_modulus:.0f} eV/nm^3: "
      f"shift {shift_compression:+.3f} eV")
print(f"substrate Young modulus = {young_modulus:.0f} eV/nm^3")
print(f"elastic length scale gamma/Y = {gamma / young_modulus:.4f} nm")
print(f"barrier at 55 deg = {W_low:.3f} eV")
print(f"barrier at 65 deg = {W_high:.3f} eV")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough, liquid Ga on GaAs; driving force chosen)
surface energy gamma = 4.4 eV/nm^2
atomic volume = 0.020 nm^3
driving force per atom = 0.20 eV
contact angle = 60 deg
temperature = 500 K, kT = 0.04309 eV
driving force per volume g = 10.00 eV/nm^3
supersaturation exp(dmu/kT) = 104
ANGLE TABLE: angle (deg), factor f, numerical barrier (eV)
    30  0.01286  0.1836
    60  0.15625  2.2301
    90  0.50000  7.1364
   120  0.84375  12.0426
   150  0.98714  14.0892
FREE PROFILE: set angle (deg), found factor, found angle (deg)
    60  0.156250  60.00
   120  0.843750  120.00
CRITICAL NUCLEUS
sphere radius r* = 0.880 nm
cap height = 0.440 nm
cap base radius = 0.762 nm
atomic size omega^(1/3) = 0.271 nm
atoms in critical sphere = 142.7
atoms in critical cap = 22.3
homogeneous barrier = 14.273 eV = 331.3 kT
cap barrier = 2.230 eV = 51.8 kT
log10 Boltzmann factor, sphere = -143.9
log10 Boltzmann factor, cap = -22.5
assumed site density = 1.36e+15 per cm^2
assumed attempt rate = 1e+13 per s
rough nucleation rate scale = 5e+05 per cm^2 s
RIVAL SHAPES at 60 deg
best cylinder barrier = 5.352 eV
best square box barrier = 6.815 eV
MAP TEST, unit box to cap (dimensionless)
lower bound = 2.605, divergence = 3.639
box surface energy / gamma = 4.500
NEGLECTED EFFECTS (trial sizes, rough)
line tension 0.06 eV/nm: shift +0.289 eV
curvature length 0.02 nm: shift -0.487 eV
bulk modulus 300 eV/nm^3: shift -0.074 eV
substrate Young modulus = 500 eV/nm^3
elastic length scale gamma/Y = 0.0088 nm
barrier at 55 deg = 1.670 eV
barrier at 65 deg = 2.882 eV
done: every assertion held
```
